Interface-trap density from low- and high-frequency MOS capacitance

**Result**

Measure the capacitance of a metal-oxide-semiconductor capacitor twice at the same gate bias: once so slowly that the interface traps follow the signal, once so fast that they do not. With C_LF and C_HF the two values and C_ox the oxide capacitance, all per unit area, the interface-trap density is

D_it = (1/q) [ C_LF/(1 − C_LF/C_ox) − C_HF/(1 − C_HF/C_ox) ].   (1)

The semiconductor capacitance has dropped out, so it need not be calculated. With C in F/cm² and q in coulombs, the right side is in cm⁻² V⁻¹. A change of 1 V in surface potential moves the trap levels by 1 eV relative to the Fermi level, so the same number is D_it in cm⁻² eV⁻¹.

The formula assumes that:

- the traps follow the slow dc bias in both measurements, even when they cannot follow the fast ac signal;
- minority carriers contribute negligibly to the capacitance;
- the interface is laterally uniform;
- leakage and series resistance are negligible.

The silicon is p-type here. ψ_s is the surface potential relative to the bulk, positive in depletion, and V_T = kT/q.

**Stage 1: no traps**

Consider first an oxide without charge. Its field is uniform and, with the constant work-function difference taken out of V_G, the voltage across it is V_G − ψ_s. Fixed oxide charge only adds another constant offset to V_G, which is taken out as well; such offsets do not affect derivatives. The gate charge per area is

Q_G = C_ox (V_G − ψ_s).

Neutrality requires Q_G = −Q_s(ψ_s), where Q_s is the silicon charge, negative in depletion. Define

C_s = −dQ_s/dψ_s,

which is positive. Differentiating both expressions for Q_G with respect to V_G gives

C = dQ_G/dV_G = C_ox (1 − dψ_s/dV_G) = C_s dψ_s/dV_G.

The last equality gives dψ_s/dV_G = C_ox/(C_ox + C_s), and therefore

C = C_ox C_s/(C_ox + C_s),  or  1/C = 1/C_ox + 1/C_s.   (2)

Limits: in strong accumulation C_s is much larger than C_ox and C approaches C_ox. If C_s is much smaller than C_ox, C approaches C_s and nearly all of a small bias change appears across the silicon.

**Stage 2: traps that follow the signal**

Let D_it(E′) be the number of traps per area and per eV, with E′ measured from midgap at the surface. Any degeneracy factor is absorbed in the effective level E′. The Fermi level at the surface lies at

E = ψ_s − φ_F,  φ_F = V_T ln(N_A/n_i),

where energies in eV and potentials in V share the same number. The electron occupation is

f = 1/(1 + exp[(E′ − E)/kT]).

An acceptor trap carries charge −qf and a donor trap +q(1 − f). These differ by a constant, so both change by −q df. With Q_it the total trap charge,

C_it = −dQ_it/dψ_s = q ∫ D_it(E′) (∂f/∂E) dE′.   (3)

The weight ∂f/∂E = f(1 − f)/kT is a peak of unit area centred on E. If D_it is constant over a few kT, equation (3) becomes C_it = q D_it(E).

The charge balance is now

C_ox (V_G − ψ_s) = −Q_s(ψ_s) − Q_it(ψ_s).

Its derivative has the form of stage 1, with C_s replaced by C_s + C_it:

1/C_LF = 1/C_ox + 1/(C_s + C_it).   (4)

Limits: for C_it = 0 this returns equation (2). For very large C_it, dψ_s/dV_G = C_ox/(C_ox + C_s + C_it) tends to zero: the traps absorb the gate charge and pin the surface potential.

Equation (4) alone cannot separate C_it from C_s. A second measurement at the same ψ_s can.

**Stage 3: traps that do not follow the signal**

Superimpose a fast signal δV_G on the dc bias. The dc trap charge still has its equilibrium value, so ψ_s is the same as in the slow measurement. During the fast signal δQ_it = 0, and the varied charge balance reads

C_ox (δV_G − δψ_s) = C_s δψ_s.

Thus δψ_s = C_ox δV_G/(C_ox + C_s). Multiplying by C_s gives the gate charge δQ_G = C_HF δV_G, so

1/C_HF = 1/C_ox + 1/C_s.   (5)

This looks like the trap-free result, but the curve of C_HF against V_G is not the trap-free curve. The dc trap charge still alters which ψ_s belongs to each V_G. Equal gate bias therefore means equal C_s if the dc trap charge is the same in both measurements, as it is when the traps settle in both sweeps.

**Stage 4: eliminate the semiconductor**

Solve (4) for the capacitance below the oxide:

1/(C_s + C_it) = 1/C_LF − 1/C_ox = (C_ox − C_LF)/(C_LF C_ox),

C_s + C_it = C_LF/(1 − C_LF/C_ox).   (6)

In the same way, (5) gives

C_s = C_HF/(1 − C_HF/C_ox).   (7)

Subtracting (7) from (6) cancels C_s. Dividing by q gives (1).

To see how the measured difference enters, write a = C_LF/C_ox and b = C_HF/C_ox. Then

a/(1 − a) − b/(1 − b) = [a(1 − b) − b(1 − a)]/[(1 − a)(1 − b)] = (a − b)/[(1 − a)(1 − b)],

because the products ab cancel. Hence

D_it = (C_LF − C_HF)/[q(1 − C_LF/C_ox)(1 − C_HF/C_ox)].   (8)

Limits: equal capacitances give D_it = 0. If both are much smaller than C_ox, D_it approaches (C_LF − C_HF)/q. Near accumulation both brackets become small and errors are strongly magnified.

**A worked bias point**

Take 10 nm of SiO₂ on silicon with N_A = 10¹⁶ cm⁻³ at 300 K, so C_ox = 345.31 nF/cm². The assumed trap density is D_it = D_mid cosh(E/w), with D_mid = 10¹¹ cm⁻² eV⁻¹ and w = 0.18 eV.

The two capacitances were computed by solving the nonlinear Poisson equation and differencing the gate charge, with trap charge and electron density frozen for the fast signal. Equations (4) and (5) were not used to generate them. At V_G = 0.45 V, close to midgap,

C_LF = 55.995 nF/cm²,  C_HF = 43.868 nF/cm².

Equations (6) and (7) give

C_s + C_it = 55.995/(1 − 0.16216) = 66.833 nF/cm²,

C_s = 43.868/(1 − 0.12704) = 50.252 nF/cm².

The difference is C_it = 16.58 nF/cm², and

D_it = 16.58 × 10⁻⁹/(1.602 × 10⁻¹⁹) = 1.035 × 10¹¹ cm⁻² eV⁻¹,

or 1.035 × 10¹⁵ m⁻² eV⁻¹. The uncorrected difference (C_LF − C_HF)/q would give only 0.757 × 10¹¹ cm⁻² eV⁻¹, so the oxide correction matters here.

As a test, the extracted C_it was compared with the directly differenced trap charge for E between about −0.2 and +0.1 eV. The largest difference was 0.014 % of the direct value. This tests the elimination within the model, not the accuracy of a real measurement.

**Stage 5: a trap density that varies with energy**

The input density at this bias was 1.000 × 10¹¹, yet the extraction gives 1.035 × 10¹¹ cm⁻² eV⁻¹. The excess is the thermal average in (3). Put y = (E′ − E)/kT and expand D_it about E:

C_it/q = ∫ D_it(E + kT y) g(y) dy,  g(y) = eʸ/(1 + eʸ)².

The function g is even and has unit area, so the linear term vanishes. For y > 0, g(y) = Σ (−1)^(m+1) m exp(−my), with m = 1, 2, 3 and so on. The second moment is therefore

⟨y²⟩ = 2 Σ (−1)^(m+1) m (2/m³) = 4 Σ (−1)^(m+1)/m² = 4(π²/12) = π²/3.

To leading order,

C_it/q = D_it(E) + (π²/6)(kT)² D_it″(E).   (9)

For the cosh profile D_it″ = D_it/w², so the relative excess is (π²/6)(0.02585/0.18)² = 3.39 %. The mean excess in the window was 3.48 %. Equation (1) thus measures a thermally averaged density. A constant density passes through unchanged, while a peak narrower than kT is broadened to the width of g.

**Stage 6: the energy axis**

Equation (1) gives D_it at a gate bias. To assign an energy, use C_LF = C_ox(1 − dψ_s/dV_G), which also holds with traps:

dψ_s/dV_G = 1 − C_LF/C_ox.   (10)

Integration over V_G gives ψ_s up to a constant, which the already extracted C_s can supply. With holes and ionized acceptors only, Poisson's equation is

d²ψ/dx² = (qN_A/ε_s) [1 − exp(−ψ/V_T)].

Multiply by dψ/dx and integrate from the bulk, where ψ and the field vanish, to the surface, where the field is F_s:

F_s² = (2qN_A/ε_s) [ψ_s + V_T exp(−ψ_s/V_T) − V_T].

In depletion the exponential is negligible. Since Q_s = −ε_s F_s, differentiation gives C_s = ε_s dF_s/dψ_s = qN_A/F_s, and

1/C_s² = 2(ψ_s − V_T)/(qε_s N_A).   (11)

Plot 1/C_s² against the integrated potential. The slope gives N_A, and the zero intercept lies at ψ_s = V_T, which fixes the constant. Then E = ψ_s − V_T ln(N_A/n_i). This step assumes uniform doping and needs n_i, but only the energy label depends on it.

A fit over V_G from 0.30 to 0.55 V returned N_A = 1.000 × 10¹⁶ cm⁻³, with ψ_s within about 0.06 mV of its true value throughout the window. These figures assume fully frozen traps in C_HF. With the residual trap response at 1 MHz treated in stage 7, the same fit gives N_A about 0.3 % low and ψ_s off by up to about 1 mV.

**Stage 7: where the fast signal is not fast enough**

Near flat band the surface holds many holes, and traps exchange charge with them quickly. Let c be the hole-capture coefficient, e the hole-emission rate and p_s the surface hole density:

df/dt = −c p_s f + e(1 − f).

Equilibrium, marked by f₀, requires e = c p_s f₀/(1 − f₀). For a small signal proportional to exp(iωt), δp_s = −p_s δψ_s/V_T. Linearizing gives

iω δf = c p_s f₀ δψ_s/V_T − (c p_s + e) δf.

The equilibrium condition makes c p_s + e = c p_s/(1 − f₀). With τ = 1/(c p_s),

δf = f₀(1 − f₀)(δψ_s/V_T)/[1 + iωτ(1 − f₀)].

Sum over traps, with D_it constant over a few kT. Setting s = 1 − f₀ gives ds = f₀(1 − f₀) dE′/kT, so

C_it(ω) = qD_it ∫₀¹ ds/(1 + iωτs) = qD_it ln(1 + iωτ)/(iωτ).   (12)

Its real part is qD_it arctan(ωτ)/(ωτ). For ωτ → 0 the traps respond fully; for ωτ → ∞ they are frozen, as (5) requires. Numerical integration of the nonlinear rate equation at ωτ = 3 gave a response, relative to qD_it, of 0.4163 − 0.3838i, equal to (12) to the digits shown.

Traps that still respond raise C_HF and lower the extracted density. The table takes c = 10⁻⁸ cm³/s, a rough value. Densities are in 10¹¹ cm⁻² eV⁻¹, and the extracted column assumes fully frozen traps. The last column is the fraction of it lost at 1 MHz, estimated from (12) with a locally constant density.

E (eV)   extracted   input   lost
−0.297   2.80   2.70   90 %
−0.197   1.72   1.66   5.1 %
−0.102   1.205   1.165   0.13 %
−0.003   1.04   1.00   0.003 %
+0.098   1.19   1.15   below 0.001 %

At E = −0.197 eV, τ = 4.93 μs and ωτ = 31, so arctan(ωτ)/(ωτ) is about 5 %, in line with the table. The estimate is somewhat low for this profile: the traps that still respond lie mostly below the Fermi level, where the density is higher. Summing over the actual profile gives a loss of 7.7 % at −0.197 eV and 0.28 % at −0.102 eV. For this capture coefficient the usable range begins near −0.2 eV. A larger coefficient moves that limit towards midgap.

**Stage 8: minority carriers and slow traps**

Beyond midgap, electrons gather at the surface with density n_s. They add to the low-frequency semiconductor capacitance, which becomes approximately q(N_A + n_s)/F_s. At high frequency their number is fixed, and the capacitance stays near qN_A/F_s. The two C_s no longer cancel, and the difference contains the spurious term

ΔC ≈ q n_s/F_s.   (13)

At E = 0.249 eV this predicts 0.586 nF/cm²; the Poisson solution gives 0.573 nF/cm², or 1.6 % of C_it. The error grows with n_s, so the method must stop before strong inversion.

The slow measurement has its own limit. If traps exchange charge with holes alone, their response time at E = +0.098 eV is 0.45 s. The relaxation time τ(1 − f₀) never exceeds τ, so at ramp rate r the occupation lags by at most about rτ in surface potential. Allowing 0.1 V_T gives

r = 0.1 × 25.85 mV/0.451 s = 5.7 mV/s.

This is a limit on the lag, not on the error in D_it. Because the lag changes along the ramp, the density extracted at this energy is about 4 % too low when sweeping towards inversion and about 6 % too high when sweeping back. A ramp ten times slower reduces both errors to about 0.5 %. Electron exchange could relax these limits if electrons were supplied fast enough, but it is not counted here.

The high-frequency sweep must be slow too. Suppose its trap charge stays at the flat-band value while C_LF is measured in equilibrium. At V_G = 0.45 V, ψ_s is then too large in the fast sweep, C_HF is too low, and the extracted density is 11.7 % above the correct extraction. A high signal frequency does not permit a fast bias sweep.

**Stage 9: measurement errors**

Let C′ = C C_ox/(C_ox − C) stand for either inverted capacitance in (6) or (7). Its derivatives are

∂C′/∂C_ox = −C²/(C_ox − C)² = −(C′/C_ox)²,

∂C′/∂C = C_ox²/(C_ox − C)² = 1/(1 − C/C_ox)².

An error in C_ox enters both terms of (1) and partly cancels:

δC_it = −δC_ox [(C_s + C_it)² − C_s²]/C_ox².

At the worked bias, a C_ox that is 1 % too high lowers D_it by 0.33 %.

A gain mismatch between the two instruments does not cancel. If C_LF reads 0.5 % too high,

δC_it = 0.005 × 55.995/(1 − 0.16216)² = 0.40 nF/cm²,

which raises D_it by 2.4 %, or 2.5 × 10⁹ cm⁻² eV⁻¹. Such a mismatch sets a floor for small trap densities, because (8) takes the difference of two nearly equal readings.

**Beside a real capacitor**

The example lies in the regime of thermally oxidized silicon before hydrogen passivation, where 10¹¹ to 10¹² cm⁻² eV⁻¹ is a rough typical range. After good passivation the midgap density can be near 10¹⁰, again roughly, and the same 0.5 % mismatch becomes an error of about a fifth: with C_s as at the worked bias, C_LF is then only about 45 nF/cm², and 0.005 × 45/(1 − 0.13)² = 0.30 nF/cm², against C_it = 1.6 nF/cm². Real interfaces are also not laterally uniform: a Gaussian flat-band spread of 30 mV rms, modelled as parallel patches, changes the extracted density by about 1 % or less between −0.2 and +0.1 eV. A series resistance of 50 Ω with an area of 10⁻³ cm² raises it by 0.07 % at the worked bias when the fast signal is at 1 MHz and C_ox is known. If C_ox is itself read in strong accumulation at 1 MHz through the same resistance, it comes out about 1.2 % low, which raises D_it by about 0.4 %. The oxide field in the window stays below 0.12 MV/cm, far from breakdown at roughly 10 MV/cm, and the estimated tunnel transparency of a defect-free 10 nm barrier is about 10⁻⁵⁰. Much thinner or damaged oxides can leak enough to spoil C_LF. In a charge-trap memory stack, C_ox becomes the capacitance of the whole insulator. Stored charge that stays constant shifts V_G without changing (1), but charge that moves during the sweep breaks the assumption of equal ψ_s.

The inputs and most of the values quoted here are in the numerical output below.

Numbers as computed

```
INPUTS (rough typical values)
oxide thickness 10.0 nm, temperature 300 K
relative permittivity: Si 11.7, SiO2 3.9
N_A 1.0e+16 cm^-3, n_i 1.0e+10 cm^-3
D_it = D_mid cosh(E/w): D_mid 1.0e+11 /cm2/eV, w 0.18 eV
hole capture coefficient 1.0e-08 cm^3/s
kT 25.85 meV, Fermi potential 0.3572 V
C_ox 345.31 nF/cm2
REFERENCE BIAS
V_G 0.45 V, psi_s 0.3545 V, E -0.0027 eV
C_LF 55.995, C_HF 43.868 nF/cm2
C_LF/C_ox 0.16216, C_HF/C_ox 0.12704
C_s+C_it 66.833, C_s 50.252 nF/cm2
C_it extracted 16.580, direct 16.580 nF/cm2
D_it extracted 1.0349e+11 /cm2/eV = 1.0349e+15 /m2/eV
D_it put in at E_F 1.0001e+11 /cm2/eV
TABLE: V_G[V] E[eV] C_LF C_HF[nF/cm2] D_extr D_in[/cm2/eV]
0.07 -0.297 118.60 97.48 2.798e+11 2.704e+11
0.21 -0.197 81.06 63.89 1.718e+11 1.660e+11
0.33 -0.102 64.59 51.22 1.205e+11 1.165e+11
0.45 -0.003 56.00 43.87 1.035e+11 1.000e+11
0.57 +0.098 53.33 38.98 1.194e+11 1.153e+11
0.75 +0.249 60.66 34.07 2.234e+11 2.124e+11
LIMITS: E[eV] tau_hole[s] lost at 1 MHz[%] patch error[%]
-0.297 1.01e-07 89.692 -0.39
-0.197 4.93e-06 5.051 +0.36
-0.102 1.94e-04 0.129 +0.76
-0.003 9.02e-03 0.003 +0.98
+0.098 4.51e-01 0.000 +1.02
+0.249 1.55e+02 0.000 +1.60
patch flat-band spread 30 mV (rms)
CHECKS
largest window error, extracted/direct 0.0135 %
thermal averaging: formula 3.39 %, seen 3.48 %
N_A recovered 1.0002e+16 cm^-3
largest psi_s error in window 0.06 mV
E recovered at reference bias -0.0026 eV
minority excess at E 0.249 eV: 0.573 nF/cm2
  formula 0.586 nF/cm2, share of C_it 1.63 %
trap response at omega*tau 3: 0.4163-0.3838j
  formula 0.4163-0.3838j
ERROR BUDGET AT REFERENCE BIAS (change of D_it)
C_ox 1 % too high: -0.33 %
C_LF 0.5 % too high: +2.41 %, 2.49e+09 /cm2/eV
series 50 ohm, area 1e-03 cm2: +0.066 %
traps stuck in dc sweep: +11.7 %
ramp limit at E 0.098 eV: 5.73 mV/s
largest oxide field in window 0.116 MV/cm
tunnel barrier 3.1 eV, mass 0.4 m_e
log10 of oxide tunnel transparency -49.6
```
